# Zone-Centre Frozen Phonons and the Macroscopic Field in a Periodic Cell: a program that tests the result

```python
"""
Result under test: a q=0 frozen phonon in a periodic cell has zero macroscopic
field and gives the TRANSVERSE optical frequency w_TO. The longitudinal one is
    w_LO^2 = w_TO^2 + e^2 Z^2 / (eps0 eps_inf Omega mu).
Z: Born charge, eps_inf: clamped-ion permittivity, Omega: primitive volume,
mu: reduced mass of the cation-against-anions mode.
Model: fluorite crystal of point charges, polarizable point dipoles and a
cation-anion exponential repulsion; rough parameters in the cubic HfO2 regime.
Internal units: nm, eV, elementary charge, atomic mass unit.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erfc

PI = np.pi
KE = sc.e / (4 * PI * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
TO_CM = np.sqrt(sc.e * 1e18 / sc.atomic_mass) / (2 * PI * sc.c * 100)
TO_NM = sc.e * 1e18                                # eV/nm^2 -> N/m
A_LAT = 0.508                                      # cubic lattice constant
RHO = 0.0170                                       # repulsion decay length
CHARGE = np.array([2.30, -1.15])                   # species 0 = Hf, 1 = O
ALPHA = np.array([0.0005, 0.0021])                 # polarizability volumes
MASS = np.array([178.49, 15.999])
KAPPA = 8.0                                        # Ewald splitting, 1/nm
REAL_CUT = 5.5 / KAPPA
RECIP_CUT = 11.0 * KAPPA
BOND_CUT = 0.30                                    # between 1st and 2nd shell
BOND = np.sqrt(3) / 4 * A_LAT
CELL = A_LAT / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
SITES = A_LAT / 4 * np.array([[0., 0, 0], [1, 1, 1], [-1, -1, -1]])
KIND = np.array([0, 1, 1])
OMEGA = abs(np.linalg.det(CELL))
M_TOT = MASS[0] + 2 * MASS[1]
MU = MASS[0] * 2 * MASS[1] / M_TOT
repulsion = 0.0                                    # bond repulsion energy, eV


def lattice_points(vectors, radius):
    inv = np.linalg.inv(vectors)
    top = np.ceil(radius * np.linalg.norm(inv, axis=0)).astype(int)
    grid = np.meshgrid(*[np.arange(-t, t + 1) for t in top], indexing="ij")
    points = np.stack([g.ravel() for g in grid], axis=1) @ vectors
    return points[np.linalg.norm(points, axis=1) <= radius + 1e-9]


def wrap(cell, d):
    return d - np.round(d @ np.linalg.inv(cell)) @ cell


def images(cell, cutoff):
    reach = cutoff + 0.5 * np.linalg.norm(cell, axis=1).sum()
    return lattice_points(cell, reach)


def screened_terms(r2):
    """Radial factors of erfc(kappa r)/r; entries at r=0 are set to zero."""
    zero = r2 < 1e-20
    safe = np.where(zero, 1.0, r2)
    r = np.sqrt(safe)
    gauss = np.exp(-KAPPA**2 * safe) / np.sqrt(PI)
    b0 = erfc(KAPPA * r) / r
    b1 = (b0 + 2 * KAPPA * gauss) / safe
    b2 = (3 * b1 + 4 * KAPPA**3 * gauss) / safe
    return [np.where(zero, 0.0, b) for b in (b0, b1, b2)]


def periodic_kernel(cell, d):
    """Periodic 1/r potential (no G=0 term), gradient and second derivatives.
    For d=0 the ion's own 1/r is removed."""
    volume = abs(np.linalg.det(cell))
    own = np.linalg.norm(d, axis=1) < 1e-10
    d = wrap(cell, d)
    r = d[:, None, :] + images(cell, REAL_CUT)[None]
    b0, b1, b2 = screened_terms((r**2).sum(-1))
    psi = b0.sum(1) - PI / (volume * KAPPA**2)
    grad = -np.einsum("pr,prk->pk", b1, r)
    hess = np.einsum("pr,prk,prl->pkl", b2, r, r)
    hess -= b1.sum(1)[:, None, None] * np.eye(3)
    g = lattice_points(2 * PI * np.linalg.inv(cell).T, RECIP_CUT)
    g = g[np.linalg.norm(g, axis=1) > 1e-9]
    g2 = (g**2).sum(1)
    weight = 4 * PI / volume * np.exp(-g2 / (4 * KAPPA**2)) / g2
    phase = d @ g.T
    cosine = np.cos(phase) * weight
    psi += cosine.sum(1)
    grad -= (np.sin(phase) * weight) @ g
    gg = (g[:, :, None] * g[:, None, :]).reshape(-1, 9)
    hess -= (cosine @ gg).reshape(-1, 3, 3)
    psi -= own * 2 * KAPPA / np.sqrt(PI)
    hess += own[:, None, None] * 4 * KAPPA**3 / (3 * np.sqrt(PI)) * np.eye(3)
    return psi, grad, hess


def crystal(cell, sites, kind, shifts, field=0.0, depol=0.0):
    """Energy (eV) and x dipole (e nm) of a cell with relaxed ion dipoles.
    field: applied macroscopic x field, V/nm.
    depol: 0 for zero field, 1 for D_x=0, between for a partly filled cell."""
    n = len(sites)
    q = CHARGE[kind]
    pos = sites + shifts
    d = (pos[:, None] - pos[None]).reshape(-1, 3)
    psi, grad, hess = periodic_kernel(cell, d)
    matrix = -hess.reshape(n, n, 3, 3).transpose(0, 2, 1, 3).reshape(3*n, 3*n)
    matrix += np.diag(np.repeat(1 / ALPHA[kind], 3))
    b = np.einsum("j,ijk->ik", q, grad.reshape(n, n, 3)).ravel()
    ionic = (q * shifts[:, 0]).sum()
    stiff = depol * 4 * PI / abs(np.linalg.det(cell))
    along = np.zeros(3 * n)
    along[::3] = 1.0
    matrix += stiff * np.outer(along, along)
    b += (stiff * ionic - field / KE) * along
    p = -np.linalg.solve(matrix, b)
    energy = 0.5 * q @ psi.reshape(n, n) @ q + 0.5 * b @ p
    energy += 0.5 * stiff * ionic**2 - field * ionic / KE
    pair = ((kind[:, None] == 0) & (kind[None] == 1)).ravel()
    r = wrap(cell, d[pair])[:, None] + images(cell, BOND_CUT)[None]
    dist = np.linalg.norm(r, axis=-1)
    dist = dist[dist < BOND_CUT]
    short = repulsion * np.exp(-(dist - BOND) / RHO).sum()
    return KE * energy + short, ionic + p[::3].sum()


def polar_shift(u, direction=(1., 0, 0)):
    e = np.array(direction) / np.linalg.norm(direction)
    share = np.array([2 * MASS[1], -MASS[0], -MASS[0]]) / M_TOT
    return u * np.outer(share, e)


def gamma_stiffness(u, direction=(1., 0, 0), depol=0.0, scale=1.0):
    up = crystal(CELL * scale, SITES * scale, KIND,
                 polar_shift(u, direction), depol=depol)[0]
    rest = crystal(CELL * scale, SITES * scale, KIND, np.zeros((3, 3)))[0]
    return 2 * (up - rest) / u**2


def wavenumber(stiffness):
    return np.sqrt(stiffness / MU) * TO_CM


def phonons(q):
    """Squared frequencies and vectors at nonzero q, by a phased Ewald sum."""
    dip = np.zeros((3, 3, 3, 3), complex)
    short = np.zeros((3, 3, 3, 3), complex)
    k = lattice_points(2 * PI * np.linalg.inv(CELL).T, RECIP_CUT)
    kq = k + q
    k2 = (kq**2).sum(1)
    w = 4 * PI / OMEGA * np.exp(-k2 / (4 * KAPPA**2)) / k2
    for i in range(3):
        for j in range(3):
            d = SITES[i] - SITES[j]
            r = d + images(CELL, REAL_CUT + 0.3)
            r2 = (r**2).sum(1)
            _, b1, b2 = screened_terms(r2)
            ph = np.exp(-1j * r @ q)
            t = np.einsum("r,rk,rl->kl", b2 * ph, r, r)
            t -= (b1 * ph).sum() * np.eye(3)
            t -= np.einsum("g,gk,gl->kl", w * np.exp(1j * k @ d), kq, kq)
            if i == j:
                t += 4 * KAPPA**3 / (3 * np.sqrt(PI)) * np.eye(3)
            dip[i, :, j, :] = t
            if KIND[i] != KIND[j]:
                for bond in r[r2 < BOND_CUT**2]:
                    length = np.linalg.norm(bond)
                    nn = np.outer(bond, bond) / length**2
                    kb = repulsion / RHO**2 * nn
                    kb = kb - repulsion / (RHO * length) * (np.eye(3) - nn)
                    short[i, :, i, :] += kb
                    short[i, :, j, :] -= kb * np.exp(-1j * bond @ q)
    h = dip.reshape(9, 9)
    z = np.diag(np.repeat(CHARGE[KIND], 3))
    inv_alpha = np.diag(np.repeat(1 / ALPHA[KIND], 3))
    induced = np.linalg.solve(inv_alpha - h, h @ z)
    force = short.reshape(9, 9) - KE * (z @ h @ z + z @ h @ induced)
    root = np.repeat(np.sqrt(MASS[KIND]), 3)
    dyn = force / np.outer(root, root)
    assert np.allclose(dyn, dyn.conj().T, atol=1e-6 * abs(dyn).max())
    return np.linalg.eigh((dyn + dyn.conj().T) / 2)


def polar_modes(q):
    """(longitudinal, transverse) polar modes, chosen by oscillating dipole."""
    w2, vec = phonons(q)
    weight = np.repeat(CHARGE[KIND] / np.sqrt(MASS[KIND]), 3)
    dipole = (weight[:, None] * vec).reshape(3, 3, 9).sum(0)
    unit = q / np.linalg.norm(q)
    along = abs(unit @ dipole)**2
    across = (abs(dipole)**2).sum(0) - along
    picks = [int(np.argmax(along)), int(np.argmax(across))]
    return [(np.sqrt(w2[m]) * TO_CM, vec[:, m]) for m in picks]


def close(x, y, tol):
    assert abs(x - y) <= tol * abs(y), (x, y)


# Repulsion strength from zero pressure, then a numerical check of it.
still = np.zeros((3, 3))
coulomb = crystal(CELL, SITES, KIND, still)[0]
repulsion = -coulomb * RHO / (8 * BOND)
s = 1e-4
slope = (crystal(CELL*(1+s), SITES*(1+s), KIND, still)[0]
         - crystal(CELL*(1-s), SITES*(1-s), KIND, still)[0]) / (2 * s)
assert abs(slope) < 1e-4 * abs(coulomb)

# Frozen phonon at q=0: same stiffness in every direction, no splitting.
STEP = 5e-5
k_gamma = gamma_stiffness(STEP)
for direction in [(0, 1, 0), (1, 1, 0), (1, 1, 1), (1, 2, 3)]:
    close(gamma_stiffness(STEP, direction), k_gamma, 2e-4)
w_gamma = wavenumber(k_gamma)
x_pol = 4 * PI / 3 * ALPHA[KIND].sum() / OMEGA
k_short = 8 / 3 * (repulsion / RHO**2 - 2 * repulsion / (RHO * BOND))
k_local = 4 * PI / 3 * KE * CHARGE[0]**2 / (OMEGA * (1 - x_pol))
close(k_gamma, k_short - k_local, 3e-4)

# Born charge and permittivities from displacements and applied fields.
born = crystal(CELL, SITES, KIND, polar_shift(STEP))[1] / STEP
FIELD = 0.01
m_clamped = crystal(CELL, SITES, KIND, still, field=FIELD)[1]
eps_inf = 1 + 4 * PI * KE * m_clamped / (OMEGA * FIELD)
e_p, e_0, e_m = [crystal(CELL, SITES, KIND, polar_shift(u), field=FIELD)[0]
                 for u in (STEP, 0.0, -STEP)]
u_relaxed = -STEP * (e_p - e_m) / (2 * (e_p + e_m - 2 * e_0))
m_relaxed = crystal(CELL, SITES, KIND, polar_shift(u_relaxed), field=FIELD)[1]
eps_static = 1 + 4 * PI * KE * m_relaxed / (OMEGA * FIELD)
k_split = 4 * PI * KE * born**2 / (eps_inf * OMEGA)
close(eps_static, eps_inf + 4 * PI * KE * born**2 / (OMEGA * k_gamma), 1e-3)

# Longitudinal frequency by three roads.
w_formula = wavenumber(k_gamma + k_split)
w_zero_d = wavenumber(gamma_stiffness(STEP, depol=1.0))
q_small = 1e-3 * 2 * PI / A_LAT
for direction in [(1., 0, 0), (1., 1, 0), (1., 1, 1)]:
    e = np.array(direction) / np.linalg.norm(direction)
    lo, to = polar_modes(q_small * e)
    close(lo[0], w_formula, 3e-4)
    close(to[0], w_gamma, 3e-4)
lo_small, to_small = [m[0] for m in polar_modes(np.array([q_small, 0, 0]))]
close(w_zero_d, w_formula, 3e-4)
close(eps_static / eps_inf, (lo_small / to_small)**2, 1e-3)

# Film filling half of a periodic cell: an intermediate frequency.
FILL = 0.5
w_half = wavenumber(gamma_stiffness(STEP, depol=1 - FILL))
k_half = k_gamma + (1 - FILL) * 4 * PI * KE * born**2 / (
    OMEGA * (FILL + eps_inf * (1 - FILL)))
close(w_half, wavenumber(k_half), 3e-4)

# Frozen waves in a real supercell at its nonzero wave number.
REPEAT = 4
big_cell = np.array([[0, A_LAT/2, A_LAT/2], [0, A_LAT/2, -A_LAT/2],
                     [REPEAT * A_LAT, 0, 0]])
big_sites = np.array([np.array([m * A_LAT/2, (m % 2) * A_LAT/2, 0]) + t
                      for m in range(2 * REPEAT) for t in SITES])
big_kind = np.tile(KIND, 2 * REPEAT)
q_super = np.array([2 * PI / (REPEAT * A_LAT), 0, 0])
big_rest = crystal(big_cell, big_sites, big_kind, 0 * big_sites)[0]
super_w = []
for w_q, vector in polar_modes(q_super):
    amp = vector.reshape(3, 3) / np.sqrt(MASS[KIND])[:, None]
    wave = np.exp(1j * big_sites @ q_super)[:, None]
    shift = (np.tile(amp, (2 * REPEAT, 1)) * wave).real
    shift *= 1e-4 / abs(shift).max()
    total = sum(crystal(big_cell, big_sites, big_kind, sign * shift)[0]
                for sign in (1, -1))
    inertia = (MASS[big_kind][:, None] * shift**2).sum()
    super_w.append(np.sqrt((total - 2 * big_rest) / inertia) * TO_CM)
    close(super_w[-1], w_q, 5e-4)

# Local field at a cation site from equal anion dipoles, in units P/eps0:
# periodic sum against direct sums over a long needle and a thin plate.
hess_pair = periodic_kernel(CELL, SITES[:1] - SITES[1:2])[2][0]
lorentz = hess_pair[0, 0] * OMEGA / (4 * PI)


def finite_sample(nx, ny, nz):
    x, y, z = [np.arange(-n, n) + 0.5 for n in (nx, ny, nz)]
    x2 = x[:, None, None]**2
    r2 = x2 + y[None, :, None]**2 + z[None, None, :]**2
    direct = ((3 * x2 - r2) / r2**2.5).sum() / (4 * PI)
    factor = 2 / PI * np.arctan(ny * nz / (nx * np.sqrt(nx**2+ny**2+nz**2)))
    return direct, factor


needle, n_needle = finite_sample(120, 8, 8)
plate, n_plate = finite_sample(6, 150, 150)
assert abs(needle - (lorentz - n_needle)) < 2e-3
assert abs(plate - (lorentz - n_plate)) < 2e-3

# Film plus vacuum in one periodic cell: 8 dipole layers in a period of 20.
b_sc = A_LAT / 2
layers = (np.arange(-4, 4) + 0.5) * b_sc
to_centre = np.stack([-layers, 0*layers + b_sc/2, 0*layers + b_sc/2], axis=1)
film_hess = periodic_kernel(np.diag([20 * b_sc, b_sc, b_sc]), to_centre)[2]
film_field = film_hess[:, 0, 0].sum() * b_sc**3 / (4 * PI)
assert abs(film_field - (lorentz - (1 - 8 / 20))) < 2e-3

# Size of polarization and field for a chosen displacement.
U_SHOW = 0.001
to_mc = sc.e * 1e14 * 1e6
p_short = crystal(CELL, SITES, KIND, polar_shift(U_SHOW))[1] / OMEGA
p_open = crystal(CELL, SITES, KIND, polar_shift(U_SHOW), depol=1.)[1] / OMEGA
field_open = -4 * PI * KE * p_open * 10
close(field_open, -4*PI*KE*born*U_SHOW/(eps_inf*OMEGA)*10, 2e-3)

# Neglected effects and thermal quantities.
TEMP = 300.0
quantum = [sc.h * sc.c * 100 * w / sc.e for w in (w_gamma, w_formula)]
bose = [1 / np.expm1(e * sc.e / (sc.k * TEMP)) for e in quantum]
omega_to = 2 * PI * sc.c * 100 * w_gamma
u_rms = 1e9 * np.sqrt(sc.hbar / (2 * MU * sc.atomic_mass * omega_to)
                      * (2 * bose[0] + 1))
k_thermal = gamma_stiffness(u_rms)
k_expanded = gamma_stiffness(STEP, scale=1.005)
THICK = 3.0
lo_film, to_film = [m[0] for m in polar_modes(np.array([PI / THICK, 0, 0]))]
q_light = 2 * PI * w_formula * 1e-7 * np.sqrt(eps_inf)
assert q_light < 0.1 * q_small
x_low = phonons(np.array([2 * PI / A_LAT, 0, 0]))[0][0]
x_signed = np.sign(x_low) * np.sqrt(abs(x_low)) * TO_CM

print(f"lattice constant                      {A_LAT:.3f} nm")
print(f"primitive-cell volume                 {OMEGA:.5f} nm^3")
print(f"model ion charges Hf, O               {CHARGE[0]:.2f}, {CHARGE[1]:.2f} e")
print(f"polarizability volumes Hf, O          {ALPHA[0]:.4f}, {ALPHA[1]:.4f} nm^3")
print(f"repulsion decay length                {RHO:.4f} nm")
print(f"Hf-O bond length                      {BOND:.4f} nm")
print(f"repulsion energy per bond             {repulsion:.4f} eV")
print(f"masses Hf, O                          {MASS[0]:.2f}, {MASS[1]:.3f} u")
print(f"reduced mass                          {MU:.3f} u")
print(f"polarizability parameter x            {x_pol:.4f}")
print(f"repulsive part of stiffness           {k_short*TO_NM:.1f} N/m")
print(f"local-field part of stiffness         {-k_local*TO_NM:.1f} N/m")
print(f"frozen-phonon stiffness at q=0        {k_gamma*TO_NM:.1f} N/m")
print(f"non-analytic stiffness                {k_split*TO_NM:.1f} N/m")
print(f"Born charge of Hf                     {born:.3f} e")
print(f"clamped-ion permittivity              {eps_inf:.3f}")
print(f"static permittivity, applied field    {eps_static:.2f}")
print(f"q=0 frozen-phonon frequency           {w_gamma:.1f} cm^-1")
print(f"small-q transverse frequency          {to_small:.1f} cm^-1")
print(f"small-q longitudinal frequency        {lo_small:.1f} cm^-1")
print(f"longitudinal, splitting formula       {w_formula:.1f} cm^-1")
print(f"q=0 frequency with D=0 imposed        {w_zero_d:.1f} cm^-1")
print(f"squared ratio LO/TO                   {(lo_small/to_small)**2:.3f}")
print(f"static/clamped permittivity ratio     {eps_static/eps_inf:.3f}")
print(f"continuum film, half-filled cell      {w_half:.1f} cm^-1")
print(f"supercell wavelength                  {REPEAT*A_LAT:.3f} nm")
print(f"supercell frozen wave LO, TO          {super_w[0]:.1f}, {super_w[1]:.1f} cm^-1")
print(f"local field, periodic sum             {lorentz:.4f} P/eps0")
print(f"local field, needle (N={n_needle:.4f})      {needle:.4f} P/eps0")
print(f"local field, plate (N={n_plate:.4f})       {plate:.4f} P/eps0")
print(f"local field, film filling 8/20        {film_field:.4f} P/eps0")
print(f"displacement for field example        {U_SHOW:.3f} nm")
print(f"polarization at zero field            {p_short*to_mc:.3f} uC/cm^2")
print(f"polarization at D=0                   {p_open*to_mc:.3f} uC/cm^2")
print(f"macroscopic field at D=0              {field_open:.2f} MV/cm")
print(f"phonon energy TO, LO                  {quantum[0]*1e3:.1f}, {quantum[1]*1e3:.1f} meV")
print(f"occupation at {TEMP:.0f} K, TO, LO           {bose[0]:.3f}, {bose[1]:.4f}")
print(f"film thickness and pi/thickness       {THICK:.1f} nm, {PI/THICK:.3f} nm^-1")
print(f"LO, TO at pi/thickness, q along x     {lo_film:.1f}, {to_film:.1f} cm^-1")
print(f"smallest q used                       {q_small:.5f} nm^-1")
print(f"light wave number at LO frequency     {q_light:.6f} nm^-1")
print(f"one-oscillator rms amplitude, {TEMP:.0f} K   {u_rms:.5f} nm")
print(f"secant stiffness there, as wavenumber {wavenumber(k_thermal):.1f} cm^-1")
print(f"TO after 0.5 % lattice expansion      {wavenumber(k_expanded):.1f} cm^-1")
print(f"lowest X mode (negative = unstable)   {x_signed:.1f} cm^-1")
print("verified")
```

Running it gives:

```
lattice constant                      0.508 nm
primitive-cell volume                 0.03277 nm^3
model ion charges Hf, O               2.30, -1.15 e
polarizability volumes Hf, O          0.0005, 0.0021 nm^3
repulsion decay length                0.0170 nm
Hf-O bond length                      0.2200 nm
repulsion energy per bond             0.4214 eV
masses Hf, O                          178.49, 15.999 u
reduced mass                          27.134 u
polarizability parameter x            0.6007
repulsive part of stiffness           526.7 N/m
local-field part of stiffness         -390.6 N/m
frozen-phonon stiffness at q=0        136.1 N/m
non-analytic stiffness                532.3 N/m
Born charge of Hf                     5.760 e
clamped-ion permittivity              5.513
static permittivity, applied field    27.08
q=0 frozen-phonon frequency           291.7 cm^-1
small-q transverse frequency          291.7 cm^-1
small-q longitudinal frequency        646.6 cm^-1
longitudinal, splitting formula       646.6 cm^-1
q=0 frequency with D=0 imposed        646.6 cm^-1
squared ratio LO/TO                   4.912
static/clamped permittivity ratio     4.912
continuum film, half-filled cell      605.8 cm^-1
supercell wavelength                  2.032 nm
supercell frozen wave LO, TO          641.3, 273.3 cm^-1
local field, periodic sum             0.3333 P/eps0
local field, needle (N=0.0028)      0.3305 P/eps0
local field, plate (N=0.9640)       -0.6307 P/eps0
local field, film filling 8/20        -0.2667 P/eps0
displacement for field example        0.001 nm
polarization at zero field            2.816 uC/cm^2
polarization at D=0                   0.511 uC/cm^2
macroscopic field at D=0              -5.77 MV/cm
phonon energy TO, LO                  36.2, 80.2 meV
occupation at 300 K, TO, LO           0.328, 0.0471
film thickness and pi/thickness       3.0 nm, 1.047 nm^-1
LO, TO at pi/thickness, q along x     646.0, 289.5 cm^-1
smallest q used                       0.01237 nm^-1
light wave number at LO frequency     0.000954 nm^-1
one-oscillator rms amplitude, 300 K   0.00594 nm
secant stiffness there, as wavenumber 294.3 cm^-1
TO after 0.5 % lattice expansion      271.4 cm^-1
lowest X mode (negative = unstable)   -239.7 cm^-1
verified
```
